\section*{Notes on frequency discrimination in $F_1$}

\textbf{The statement annotated.} Let $W$ be the spectral width in $F_1$. The following records give the same absorptive, sign-discriminated spectrum for lines inside the window $-W/2<\nu<W/2$, in the limit of linewidths small against $W$:
\begin{itemize}
\item States: a cosine set and a sine set, each at dwell $1/W$;
\item TPPI: one real set at dwell $1/(2W)$, with preparation phase step $\pi/(2|p|)$;
\item echo--antiecho: the sum and the phase-shifted difference of P and N sets at dwell $1/W$.
\end{itemize}
Axial peaks fall at the centre for States and at the edge for TPPI and States--TPPI.

\textbf{Conventions.} Frequencies $\nu$ are offsets from the carrier. Coherence of order $-|p|$ evolves during $t_1$ as $e^{+2\pi i\nu_0t_1}$, and order $+|p|$ as $e^{-2\pi i\nu_0t_1}$. Detection of order $-1$ gives $e^{+2\pi i\nu_2t_2}$. Amplitudes decay as $e^{-R_1t_1}$ and $e^{-R_2t_2}$, and the Fourier kernel is $e^{-2\pi i\nu t}$. Both pathways $\pm|p|$ reach the detector with equal amplitude.

\subsection*{Note 1, at ``a cosine set and a sine set''}

\textbf{Problem.} The pulses before $t_1$ act on a state of order zero. All their phases are shifted by $\varphi$. How does the $t_1$ modulation change?

\textbf{Solution.} The shift rotates the prepared state about $z$. A component with $[F_z,\rho_p]=p\rho_p$ becomes
\begin{equation}
e^{-i\varphi F_z}\rho_p\,e^{i\varphi F_z}=e^{-ip\varphi}\rho_p .
\end{equation}
Order $-|p|$ therefore gains $e^{+i|p|\varphi}$, and order $+|p|$ gains the conjugate. Half the sum of the two pathways is
\begin{equation}
\cos(2\pi\nu_0t_1+|p|\varphi).
\end{equation}
The choice $\varphi=0$ gives the cosine set, and $\varphi=-\pi/(2|p|)$ gives the sine set with positive sign.

\subsection*{Note 2, at ``absorptive''}

\textbf{Problem.} A single set modulated as $e^{2\pi i\nu_0t_1}$ already discriminates signs. Why record two sets?

\textbf{Solution.} With $x=2\pi(\nu-\nu_0)$, each dimension transforms as
\begin{equation}
\int_0^\infty e^{-(R+ix)t}\,dt=A+iD,\qquad A=\frac{R}{R^2+x^2},\quad D=-\frac{x}{R^2+x^2}.
\end{equation}
The single set gives
\begin{equation}
\mathrm{Re}\,[(A_1+iD_1)(A_2+iD_2)]=A_1A_2-D_1D_2,
\end{equation}
which mixes absorption with a product of dispersions.

In the States procedure, $t_2$ is transformed first and the real part is kept in each set. This leaves $\cos(2\pi\nu_0t_1)A_2$ and $\sin(2\pi\nu_0t_1)A_2$, apart from the common decay. The first plus $i$ times the second is $e^{2\pi i\nu_0t_1}A_2$. Its $t_1$ transform is $(A_1+iD_1)A_2$, with real part $A_1A_2$. Discarding the $F_2$ dispersion before the sets are combined removes $D_1D_2$.

\subsection*{Note 3, at ``sum and phase-shifted difference''}

\textbf{Problem.} The P set carries $e^{+2\pi i\nu_0t_1}$ and the N set $e^{-2\pi i\nu_0t_1}$, both multiplied by the same $t_2$ signal. Recover the States sets, and find what happens if the phase shift of the difference is forgotten.

\textbf{Solution.} Euler's formula gives
\begin{equation}
\frac{P+N}{2}\rightarrow\cos(2\pi\nu_0t_1),\qquad \frac{P-N}{2i}\rightarrow\sin(2\pi\nu_0t_1).
\end{equation}
Note 2 then applies unchanged. Without the factor $1/i$, the half difference after the $t_2$ transform is $i\sin(2\pi\nu_0t_1)(A_2+iD_2)$. Its real part is $-\sin(2\pi\nu_0t_1)D_2$, which is dispersive in $F_2$.

The same result can be read from the spectra. With its $F_1$ axis reversed, the N spectrum has real part $A_1A_2+D_1D_2$. Added to the P spectrum, it gives $2A_1A_2$.

\subsection*{Note 4, at ``phase step $\pi/(2|p|)$''}

\textbf{Problem.} Show that TPPI shifts $F_1$ by $W/2$, and compare its data with the States data.

\textbf{Solution.} Put $t_1=n/(2W)$ and $|p|\varphi=n\pi/2$ into the modulation of Note 1:
\begin{equation}
x_n=\cos\!\left(\frac{\pi n\nu_0}{W}+\frac{\pi n}{2}\right)=\cos\!\left[2\pi\left(\nu_0+\frac W2\right)t_1\right].
\end{equation}
The window $-W/2<\nu_0<W/2$ is thus carried to $0<\nu_0+W/2<W$. There all frequencies are positive, so a real record can tell them apart. Separating even and odd points gives
\begin{equation}
x_{2k}=(-1)^k\cos\frac{2\pi\nu_0k}{W},\qquad
x_{2k+1}=-(-1)^k\sin\frac{2\pi\nu_0(k+\frac12)}{W}.
\end{equation}
TPPI is therefore a cosine set interleaved with a sine set taken half a States dwell later, both with alternating signs. For a record of length $N/W$, TPPI takes $2N$ single records and States takes $N$ pairs.

\subsection*{Note 5, at ``the same spectrum''}

\textbf{Problem.} Compare the two discrete $F_1$ spectra, with the first point halved in each.

\textbf{Solution.} Let $a=R_1/W$. The sum needed is
\begin{equation}
K(a,\theta)=\frac12+\sum_{m=1}^{\infty}e^{-am}\cos m\theta=\frac{\sinh a}{2(\cosh a-\cos\theta)},
\end{equation}
a geometric series. The real part of the States spectrum is
\begin{equation}
S(\nu)=K\!\left(a,\frac{2\pi(\nu-\nu_0)}{W}\right).
\end{equation}
For TPPI, the cosine transform is taken on the axis shifted back by $W/2$. The product of cosines splits into a difference and a sum frequency:
\begin{equation}
T(\nu)=\frac12K\!\left(\frac a2,\frac{\pi(\nu-\nu_0)}{W}\right)+\frac12K\!\left(\frac a2,\frac{\pi(\nu+\nu_0+W)}{W}\right).
\end{equation}
Hold $y=2\pi(\nu-\nu_0)/R_1$ fixed and let $a\to0$. Then $aS$ and the first term of $aT$ both tend to $1/(1+y^2)$, so position, sign, shape and height agree. The second term of $T$ peaks at $\nu=-\nu_0-W+2kW$ with integer $k$. For $|\nu_0|<W/2$ these points lie outside the window, and $a$ times this term vanishes in the limit. 

\subsection*{Note 6, at ``axial peaks''}

\textbf{Problem.} A contribution is constant in $t_1$ and independent of the preparation phase. Where does it appear?

\textbf{Solution.} In States, both sets contain constants. Their complex combination is constant too, so the peak lies at $\nu=0$, the centre. The sum and difference of constant P and N contributions are again constants, with the same outcome.

In TPPI, a constant real record has zero frequency on the shifted axis. Hence $\nu+W/2=0$, and the peak lies at the edge $\nu=-W/2$.

In States--TPPI, the $k$th pair has its preparation phase advanced by a further $k\pi/|p|$, and its data are multiplied by $(-1)^k$. The wanted signal changes sign twice and is unaltered. The axial signal changes sign once and becomes $(-1)^k=e^{i\pi k}$, which at dwell $1/W$ is the frequency $W/2$, equivalent to $-W/2$.

\subsection*{Note 7, at ``inside the window''}

\textbf{Problem.} Let the true frequency be $\nu_0=\nu_S+mW$, with integer $m$ and $|\nu_S|<W/2$. Where does the line appear in each method? What changes if the States sets start at $t_1=1/(2W)$?

\textbf{Solution.} $S$ has period $W$, so States shows the line at $\nu_S$. Echo--antiecho shares the dwell and the combined data, hence also the position. The peaks of $T$ lie at $\nu_0+2kW$ and at $-\nu_0-W+2kW$. For even $m$ the first family enters the window, at $\nu_S$. For odd $m$ the second enters, at $-\nu_S$. Hence
\begin{equation}
\nu_T=(-1)^m\nu_S .
\end{equation}
States wraps a line around the window, while TPPI reflects it at the edges.

For the delayed start, sample at $t_1=(k+\frac12)/W$ and use these true times in the Fourier kernel. With $q=a+2\pi i(\nu-\nu_0)/W$,
\begin{equation}
\sum_{k=0}^{\infty}e^{-(k+\frac12)q}=\frac{1}{2\sinh(q/2)} .
\end{equation}
Replacing $\nu_0$ by $\nu_S+mW$ shifts $q/2$ by $-i\pi m$ and multiplies the result by $(-1)^m$. A line wrapped an odd number of times is therefore absorptive and inverted.

\subsection*{Note 8: folded aromatic carbons of toluene}

\textbf{Problem.} Consider a model one-bond proton--carbon correlation of toluene, with carbon single-quantum coherence ($|p|=1$) in $t_1$ and the couplings to protons refocused. The assumed carbon offsets are −2000 Hz for the methyl group and 8500, 8800 and 9000 Hz for the three kinds of protonated ring carbon, labelled a, b and c without assignment to ring positions. The width is deliberately set to $W=$ 8000 Hz. Predict the $F_1$ positions, the signs for a half-dwell start in States, and the axial peaks. Compare the number of States pairs with that for a width of 12000 Hz, at a record length of 16 ms.

\textbf{Solution.} The States dwell is 0.125 ms and the TPPI dwell is 0.0625 ms. The methyl line lies inside the window, so $m=0$. The ring carbons have $m=1$. Note 7 gives, in Hz:

\begin{center}
\begin{tabular}{lrrr}
Carbon & True offset & States, echo--antiecho & TPPI\\
\hline
methyl & −2000 & −2000 & −2000\\
ring a & 8500 & 500 & -500\\
ring b & 8800 & 800 & -800\\
ring c & 9000 & 1000 & -1000
\end{tabular}
\end{center}

The folded ring lines in TPPI are the mirror images, about the carrier, of those in States, and their order is reversed. The methyl line coincides in both. The equivalence of the methods thus covers the methyl line as it stands, and the ring lines after the reflection rule is applied.

With the half-dwell start in States, the methyl peak is positive and the three ring peaks are negative. The sign marks the folded lines. To unfold them, add $W$ to a States position, or subtract a TPPI position from $W$.

The States axial peak lies at the carrier, 500 Hz from ring carbon a. States--TPPI keeps the States positions of the carbons and moves the axial peak to the edge. Its nearest neighbour is then the methyl line, 2000 Hz away.

A record of length $t_{\max}$ needs $Wt_{\max}$ pairs. This is 128 pairs for the folded spectrum and 192 pairs for the larger width, which can hold all four model lines unfolded once the carrier is moved to the middle of their range.